# Maxwell-Boltzmann carriers beside a hard wall: density and dead layer: a numerical check

```python
# Result under test: Maxwell-Boltzmann carriers of normal mass m beside a hard
# wall at z = 0 have the density n(z) = n_bulk * (1 - exp(-z^2/lam^2)), with
# lam = hbar/sqrt(2 m kT), and the dead layer d = integral of (1 - n/n_bulk)
# equals Lam/4, Lam = 2 sqrt(pi) lam, so that d scales as T^(-1/2).
# Symbols: z distance from wall, T temperature, kT thermal energy (eV),
# masses in free-electron masses, lengths in nm, energies in eV.
# zeta = exp(chemical potential / kT), eta = ln(zeta).
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import ai_zeros

HB2 = const.hbar**2 / (const.m_e * const.e) * 1e18      # hbar^2/m_e, eV nm^2
KB = const.k / const.e                                # eV/K
COUL = const.e / (4 * np.pi * const.epsilon_0) * 1e9     # e^2/(4 pi eps0), eV nm
BOHR = const.physical_constants["Bohr radius"][0] * 1e9
ROOTPI = np.sqrt(np.pi)

# rough typical inputs
M_L, M_T = 0.92, 0.19
EPS_SI, EPS_HFO2, EPS_SIO2 = 11.7, 20.0, 3.9
INSULATORS = {"HfO2": (1.5, 0.2, EPS_HFO2), "SiO2": (3.1, 0.5, EPS_SIO2)}
T0 = 300.0
DONORS = 1e16                                         # cm^-3


def lam(mass, T):
    return np.sqrt(HB2 / (2 * mass * KB * T))


def dead(mass, T):
    return ROOTPI * lam(mass, T) / 2


def dead_avg(T):
    return (dead(M_L, T) + 2 * dead(M_T, T)) / 3


def missing(z, T):
    """Valley-averaged 1 - n/n_bulk."""
    return (np.exp(-(z / lam(M_L, T))**2)
            + 2 * np.exp(-(z / lam(M_T, T))**2)) / 3


def grid_thermal(mass_half, potential, step, kT):
    """Boltzmann sum and density from a diagonalized grid Hamiltonian."""
    inv = HB2 / (2 * mass_half * step**2)
    energy, vec = eigh_tridiagonal(inv[:-1] + inv[1:] + potential, -inv[1:-1])
    weight = np.exp(-energy / kT)
    return weight.sum(), (vec**2) @ weight / step


# --- kernel: Bloch equation, wall condition, sine-wave integral
zs, ys, tau = sp.symbols("z y tau", positive=True)
kernel = (sp.exp(-(zs - ys)**2 / (4 * tau))
          - sp.exp(-(zs + ys)**2 / (4 * tau))) / (2 * sp.sqrt(sp.pi * tau))
assert sp.simplify(sp.diff(kernel, tau) - sp.diff(kernel, zs, 2)) == 0
assert sp.simplify(kernel.subs(zs, 0)) == 0
for za, zb, t in [(0.4, 1.1, 1.0), (0.7, 0.7, 0.5), (2.0, 1.5, 2.0)]:
    waves = quad(lambda k: 2 / np.pi * np.sin(k * za) * np.sin(k * zb)
                 * np.exp(-k * k * t), 0, 12, limit=200)[0]
    assert abs(waves - float(kernel.subs({zs: za, ys: zb, tau: t}))) < 1e-8

# --- density profile against a diagonalized hard-wall Hamiltonian
kT0 = KB * T0
for mass, length in [(M_T, 30.0), (M_L, 15.0)]:
    num = 799
    h = length / (num + 1)
    z = h * np.arange(1, num + 1)
    dens = grid_thermal(np.full(num + 1, mass), np.zeros(num), h, kT0)[1]
    ratio = dens * 2 * ROOTPI * lam(mass, T0)
    near = z < length / 2
    formula = 1 - np.exp(-(z / lam(mass, T0))**2)
    # tolerance: second-order grid error
    assert np.max(np.abs(ratio - formula)[near]) < 5e-4


# --- dead layer and its temperature exponent from sums over box levels
def box_dead(mass, T, box=200.0):
    def boltz(k):
        return np.exp(-HB2 * k * k / (2 * mass * KB * T))
    bulk = quad(boltz, 0, 12 / lam(mass, T), epsabs=1e-13, limit=200)[0] / np.pi
    return (box - boltz(np.arange(1, 4001) * np.pi / box).sum() / bulk) / 2


for mass in (M_L, M_T):
    for T in (200.0, 300.0, 400.0):
        assert abs(box_dead(mass, T) - dead(mass, T)) < 1e-6
box_exponent = np.log(box_dead(M_T, 400.0) / box_dead(M_T, 200.0)) / np.log(2)
assert abs(box_exponent + 0.5) < 1e-5

# --- constant field: Airy levels, thermal centroid
AIRY = -ai_zeros(2000)[0]


def airy_thermal(phi):
    """Boltzmann sum and mean z/lam; phi = lam * (force/kT)."""
    s = phi**(2 / 3)
    assert AIRY[-1] * s > 30
    w = np.exp(-AIRY * s)
    return w.sum(), (2 / 3) * s / phi * (w @ AIRY) / w.sum()


shift_a = airy_thermal(0.05)[1] - 1 / 0.05
shift_b = airy_thermal(0.10)[1] - 1 / 0.10
assert abs(2 * shift_a - shift_b - ROOTPI / 2) < 1e-4   # zero-field limit
z_sum = airy_thermal(0.05)[0]
assert abs(z_sum - 1 / (2 * ROOTPI * 0.05) + 0.25) < 0.01  # next term is O(phi)

num, h, force = 599, 0.02, 0.1
z = h * np.arange(1, num + 1)
part, dens = grid_thermal(np.full(num + 1, M_L), force * z, h, kT0)
part_airy, mean_airy = airy_thermal(lam(M_L, T0) * force / kT0)
assert abs(part / part_airy - 1) < 2e-3
assert abs((z @ dens) / dens.sum() / (mean_airy * lam(M_L, T0)) - 1) < 2e-3


def field_shift(force, T):
    """Two-valley centroid minus the classical kT/force, in nm."""
    total = moment = 0.0
    for mass, plane in [(M_L, 2 * M_T), (M_T, 4 * np.sqrt(M_L * M_T))]:
        length = lam(mass, T)
        zsum, mean = airy_thermal(length * force / (KB * T))
        total += plane * zsum
        moment += plane * zsum * mean * length
    return moment / total - KB * T / force


def field_exponent(force):
    return (np.log(field_shift(force, 310.0) / field_shift(force, 290.0))
            / np.log(310.0 / 290.0))


assert abs(field_shift(0.001, T0) / dead_avg(T0) - 1) < 0.03  # weak, finite field
assert abs(field_exponent(0.001) + 0.5) < 0.04


# --- Fermi statistics
def fermi_f(eta):
    """f_3/2(zeta) = (2/sqrt pi) int sqrt(x)/(exp(x-eta)+1) dx."""
    top = np.sqrt(max(eta, 0.0) + 40)
    mid = np.sqrt(max(eta, 1.0))
    def g(y):
        return y * y / (1 + np.exp(y * y - eta))
    parts = [quad(g, a, b, epsabs=1e-13, epsrel=1e-11, limit=300)[0]
             for a, b in [(0, mid), (mid, top)]]
    return 4 / ROOTPI * sum(parts)


def fermi_ratio(eta):
    return np.log1p(np.exp(eta)) / fermi_f(eta)


LAM1 = 2 * ROOTPI                                     # Lam when lam = 1
for zeta in (0.01, 1.0, 20.0):
    box = 200.0
    k = np.arange(1, 2001) * np.pi / box
    filled = np.log1p(zeta * np.exp(-k * k)).sum()
    counted = (box - LAM1 * filled / fermi_f(np.log(zeta))) / 2
    assert abs(counted - LAM1 / 4 * fermi_ratio(np.log(zeta))) < 1e-5
assert abs(LAM1 / 4 * fermi_ratio(200.0) * np.sqrt(200.0)
           / (3 * np.pi / 8) - 1) < 1e-3              # degenerate limit

band_density = 12.0 * 1e21                            # 6 valleys, 2 spins, cm^-3
for mass in (M_L, M_T, M_T):
    band_density /= 2 * ROOTPI * lam(mass, T0)
direct = 12.0 * 1e21
for mass in (M_L, M_T, M_T):
    direct *= quad(lambda k: np.exp(-HB2 * k * k / (2 * mass * kT0)),
                   0, 12 / lam(mass, T0))[0] / np.pi
assert abs(direct / band_density - 1) < 1e-6


def eta_of(density):
    return brentq(lambda x: band_density * fermi_f(x) / density - 1, -15, 30)


# --- finite barrier: phase shift of the standing waves
def barrier_dead(mass, height, mass_ins, T):
    length = lam(mass, T)
    def gain(k):
        left = height - HB2 * k * k / (2 * mass)
        kappa = np.sqrt(2 * mass_ins * left / HB2)
        tan = k * mass_ins / (mass * kappa)
        weight = 2 * length / ROOTPI * np.exp(-(k * length)**2)
        return weight * 2 * tan / (1 + tan * tan) / (2 * k)
    return dead(mass, T) - quad(gain, 1e-9, 6 / length)[0]


h = 0.025
index = np.arange(-80, 960)
z = h * index
half = h * (np.arange(-80, 961) - 0.5)
barrier_avg = {}
for name, (height, mass_ins, eps) in INSULATORS.items():
    values = []
    for mass in (M_L, M_T):
        pot = np.where(index < 0, height, 0.0)
        pot[index == 0] = height / 2
        dens = grid_thermal(np.where(half < 0, mass_ins, mass), pot, h, kT0)[1]
        use = (index >= 0) & (index <= 480)
        lost = trapezoid(1 - dens[use] / dens[index == 480][0], dx=h)
        values.append(barrier_dead(mass, height, mass_ins, T0))
        assert abs(lost - values[-1]) < 0.004         # nm, interface grid error
    barrier_avg[name] = (values[0] + 2 * values[1]) / 3
    assert barrier_avg[name] < dead_avg(T0)

# --- self-consistent potential of the uncovered donors (linear screening)
debye = np.sqrt(EPS_SI * kT0 / (4 * np.pi * COUL * DONORS * 1e-21))
u_wall = quad(lambda x: np.exp(-x / debye) * missing(x, T0), 0, 30)[0] / debye
h, num = 0.25, 2000
z = h * np.arange(num)
bands = np.zeros((3, num))
bands[0, 1:] = 1 / h**2
bands[0, 1] = 2 / h**2
bands[1] = -2 / h**2 - 1 / debye**2
bands[2, :-1] = 1 / h**2
u_grid = solve_banded((1, 1), bands, -missing(z, T0) / debye**2)
assert abs(u_grid[0] / u_wall - 1) < 5e-3
lost = trapezoid(missing(z, T0), dx=h)
assert abs(trapezoid(u_grid, dx=h) / lost - 1) < 5e-3  # deficit is refilled


# --- electrostatic image energy in the semiconductor
def image_energy(eps_ins, dist):
    mirror = (EPS_SI - eps_ins) / (EPS_SI + eps_ins)
    return COUL * mirror / (4 * EPS_SI * dist)


d0 = dead_avg(T0)
for name, (height, mass_ins, eps) in INSULATORS.items():
    # match potential and displacement for one in-plane Fourier component
    reflect = np.linalg.solve([[1, -1], [-EPS_SI, -eps]], [-1, -EPS_SI])[0]
    energy = COUL / (2 * EPS_SI) * reflect * quad(
        lambda q: np.exp(-2 * q * d0), 0, 40 / d0)[0]
    assert abs(energy - image_energy(eps, d0)) < 1e-8

# --- printed numbers
print(f"inputs: m_l = {M_L}, m_t = {M_T} (free-electron masses)")
print(f"inputs: T = {T0:.0f} K, donors = {DONORS:.0e} cm^-3")
print(f"inputs: permittivity Si {EPS_SI}, HfO2 {EPS_HFO2}, SiO2 {EPS_SIO2}")
for name, (height, mass_ins, eps) in INSULATORS.items():
    print(f"inputs: {name} barrier {height} eV, mass {mass_ins}")
print(f"kT = {kT0 * 1e3:.2f} meV")
for label, mass in (("m_l", M_L), ("m_t", M_T)):
    length = lam(mass, T0)
    print(f"{label}: lam = {length:.3f} nm, Lam = {2 * ROOTPI * length:.3f} nm")
    print(f"{label}: half density at {length * np.sqrt(np.log(2)):.3f} nm, "
          f"d = {dead(mass, T0):.3f} nm")
for x in (0.5, 1.0, 2.0, 4.0, 6.0):
    print(f"averaged n/n_bulk at {x} nm = {1 - missing(x, T0):.4f}")
for T in (200.0, 300.0, 400.0):
    print(f"averaged d at {T:.0f} K = {dead_avg(T):.3f} nm")
print(f"averaged d at 300 K = {d0 / BOHR:.1f} bohr")
print(f"exponent of T from box-level sums = {box_exponent:.5f}")
print(f"equivalent SiO2 thickness of d = {d0 * EPS_SIO2 / EPS_SI:.3f} nm")
for name in INSULATORS:
    print(f"d with finite {name} barrier = {barrier_avg[name]:.3f} nm "
          f"({100 * (barrier_avg[name] / d0 - 1):.1f} %)")
print(f"effective band density at 300 K = {band_density:.3e} cm^-3")
for density in (DONORS, 1e20):
    eta = eta_of(density)
    print(f"n = {density:.0e} cm^-3: eta = {eta:.2f}, "
          f"d(Fermi)/d(Boltzmann) = {fermi_ratio(eta):.5f}")
print(f"Debye length = {debye:.1f} nm, d/L_D = {d0 / debye:.4f}")
print(f"self-consistent potential at wall = {u_wall:.4f} kT/e "
      f"= {u_wall * kT0 * 1e3:.2f} mV")
for name, (height, mass_ins, eps) in INSULATORS.items():
    energy = image_energy(eps, d0)
    print(f"image energy at z = d, {name}: {energy * 1e3:.2f} meV "
          f"= {energy / kT0:.3f} kT")
print(f"field scale kT/(e d) = {kT0 / d0 * 10:.3f} MV/cm")
for force in (0.001, 0.01, 0.1):
    print(f"field {force * 10:.2f} MV/cm: kT/(eF) = {kT0 / force:.3f} nm, "
          f"shift = {field_shift(force, T0):.3f} nm")
    print(f"field {force * 10:.2f} MV/cm: T exponent of shift = "
          f"{field_exponent(force):.3f}")
for name, (height, mass_ins, eps) in INSULATORS.items():
    print(f"field in {name} at 1 MV/cm in Si = {EPS_SI / eps:.2f} MV/cm")
print("done: every assertion held")
```

It prints:

```
inputs: m_l = 0.92, m_t = 0.19 (free-electron masses)
inputs: T = 300 K, donors = 1e+16 cm^-3
inputs: permittivity Si 11.7, HfO2 20.0, SiO2 3.9
inputs: HfO2 barrier 1.5 eV, mass 0.2
inputs: SiO2 barrier 3.1 eV, mass 0.5
kT = 25.85 meV
m_l: lam = 1.266 nm, Lam = 4.487 nm
m_l: half density at 1.054 nm, d = 1.122 nm
m_t: lam = 2.785 nm, Lam = 9.873 nm
m_t: half density at 2.319 nm, d = 2.468 nm
averaged n/n_bulk at 0.5 nm = 0.0693
averaged n/n_bulk at 1.0 nm = 0.2354
averaged n/n_bulk at 2.0 nm = 0.5745
averaged n/n_bulk at 4.0 nm = 0.9152
averaged n/n_bulk at 6.0 nm = 0.9936
averaged d at 200 K = 2.473 nm
averaged d at 300 K = 2.019 nm
averaged d at 400 K = 1.749 nm
averaged d at 300 K = 38.2 bohr
exponent of T from box-level sums = -0.50000
equivalent SiO2 thickness of d = 0.673 nm
d with finite HfO2 barrier = 1.745 nm (-13.6 %)
d with finite SiO2 barrier = 1.718 nm (-14.9 %)
effective band density at 300 K = 2.744e+19 cm^-3
n = 1e+16 cm^-3: eta = -7.92, d(Fermi)/d(Boltzmann) = 0.99995
n = 1e+20 cm^-3: eta = 2.52, d(Fermi)/d(Boltzmann) = 0.71331
Debye length = 40.9 nm, d/L_D = 0.0494
self-consistent potential at wall = 0.0477 kT/e = 1.23 mV
image energy at z = d, HfO2: -3.99 meV = -0.154 kT
image energy at z = d, SiO2: 7.62 meV = 0.295 kT
field scale kT/(e d) = 0.128 MV/cm
field 0.01 MV/cm: kT/(eF) = 25.852 nm, shift = 1.993 nm
field 0.01 MV/cm: T exponent of shift = -0.481
field 0.10 MV/cm: kT/(eF) = 2.585 nm, shift = 1.774 nm
field 0.10 MV/cm: T exponent of shift = -0.308
field 1.00 MV/cm: kT/(eF) = 0.259 nm, shift = 0.941 nm
field 1.00 MV/cm: T exponent of shift = -0.095
field in HfO2 at 1 MV/cm in Si = 0.58 MV/cm
field in SiO2 at 1 MV/cm in Si = 3.00 MV/cm
done: every assertion held
```
